Margin comments on ħω ≪ kT in the non-adiabatic Marcus rate

Line under comment: for ħω_j ≪ kT, the golden-rule rate of electron transfer becomes

k_M = (V²/ħ) √(π/(λkT)) exp[−(ΔG + λ)²/(4λkT)], with λ = Σ_j S_j ħω_j.

The assumption examined is ħω_j ≪ kT. The comments locate it, derive the first correction when it is dropped, and evaluate that correction for electron hopping between traps in a model memory oxide.

1. Beside "harmonic bath": what stays fixed

The donor and acceptor states are coupled by a constant V, and the rate is taken to second order in V. Each state carries the same harmonic modes ω_j with shifted minima. The Huang–Rhys factor S_j is half the squared shift in the dimensionless coordinate of mode j, so S_j ħω_j is the share λ_j of that mode in the reorganisation energy. The modes start in thermal equilibrium on the donor side. Because the frequencies do not change, the free-energy difference ΔG (acceptor minus donor) equals the energy difference between the two minima.

With n_j = 1/(exp(ħω_j/kT) − 1), the golden rule reads

k = (V²/ħ²) ∫ dt exp[−iΔG t/ħ + g(t)],
g(t) = Σ_j S_j [(n_j + 1)(e^(−iω_j t) − 1) + n_j (e^(iω_j t) − 1)].

A finite set of modes can bring the integrand back to a large value at later times. One further premise is that the phase memory needed for such returns is lost. The rate is then the contribution of the first peak, at whose ends the integrand is taken to have vanished.

2. Beside "expand for short times": the assumption enters twice

Separating real and imaginary parts gives

g(t) = −Σ_j S_j [coth(ħω_j/2kT)(1 − cos ω_j t) + i sin ω_j t].

First use: the cosine is cut after its quadratic term and the sine after its linear term. Second use: coth(ħω_j/2kT) is replaced by 2kT/ħω_j. Together they give

g(t) → −λkT t²/ħ² − iλt/ħ.

The Gaussian integral ∫ dt exp(−at² − ibt) = √(π/a) exp(−b²/4a), with a = λkT/ħ² and b = (ΔG + λ)/ħ, then yields k_M.

The limit is taken at fixed λ, ΔG and T. Since S_j = λ_j/ħω_j, the Huang–Rhys factors grow as the frequencies fall. Holding S_j fixed instead would send λ to zero and describe a different limit.

3. Beside "short": which time has to be short?

Dimensionless quantities make the orders visible:

θ = kT t/ħ,
y_j = ħω_j/kT,
Λ = λ/kT,
r = ΔG/λ,
u = Σ_j (λ_j/λ) y_j².

The number u is the mean square of ħω/kT, weighted by reorganisation energy.

On the real time axis the classical integrand has magnitude exp(−Λθ²). Its mean square time is 1/(2Λ), so the weighted mean of (ωt)² is u/(2Λ). This suggests that a large λ makes the expansion safe.

The suggestion is misleading. The classical exponent, including the driving force, is −Λθ² − iΛ(1 + r)θ. Its derivative vanishes at

θ* = −i(1 + r)/2.

For ΔG = 0 this means |t| = ħ/(2kT), hence ω_j|t| = y_j/2, whatever the value of λ. For ΔG = 0 and large Λ, the phase on the real axis makes positive and negative parts cancel, leaving the small factor exp(−Λ/4). A slight change of the integrand can therefore be a much larger relative change of the integral. The leading correction to the rate is then Λu/192, as comments 6 and 7 derive. It is the correction to the exponent at the imaginary time θ* and is not set by the width of the peak on the real axis.

4. Beside "higher terms are dropped": three terms share the first order

Write the contribution of one mode with S_j = λ_j/ħω_j and expand in y_j at fixed θ. The sum over modes is

g = −Λ(θ² + iθ) + Λu(−θ²/12 + iθ³/6 + θ⁴/12) + terms of fourth order in y.

The three corrections have different origins:

• −θ²/12 comes from coth(y/2) = (2/y)(1 + y²/12 + …) and widens the distribution of energy gaps.
• iθ³/6 comes from the cubic term of the sine and skews that distribution.
• θ⁴/12 comes from the quartic term of the cosine, multiplied by the classical part 2/y of the coth.

Terms in θ⁵ and θ⁶ start at fourth order in y. The list is therefore complete at second order. Keeping the first item and dropping the other two is not a consistent expansion.

The bracket also factorises:

−θ²/12 + iθ³/6 + θ⁴/12 = [θ(θ + i)]²/12.

The classical term contains the same product, since θ² + iθ = θ(θ + i). Through second order,

g = −Λ[q − uq²/12], with q = θ(θ + i).

5. Beside "evaluate the integral": move the line first

The integrand is an analytic function of t, and by premise it has vanished at the ends of the peak. Cauchy's theorem then allows the integration line to be moved to θ = τ − i/2 with τ real. On that line

q = (τ − i/2)(τ + i/2) = τ² + 1/4,

which is real. The driving-force factor becomes exp(−ΔG/2kT) exp(−iΛrτ).

The shift also simplifies the unexpanded function. The thermal weights satisfy (n_j + 1)e^(−y_j/2) = n_j e^(y_j/2) = 1/(2 sinh(y_j/2)), so

g = Σ_j S_j [cos(y_j τ) − cosh(y_j/2)]/sinh(y_j/2).

This function is even in τ. The remaining integral is thus even in ΔG, and the rates obey k(ΔG)/k(−ΔG) = exp(−ΔG/kT). Exchanging donor and acceptor reverses ΔG and leaves S_j and ω_j unchanged, so this relation is detailed balance between forward and backward transfer.

6. Beside the final formula: the missing factor

Expanding the exponential to first order in u gives

k/k_M = 1 + (Λu/12)⟨(τ² + 1/4)²⟩.

The average is taken with the weight exp(−Λτ² − iΛrτ), divided by the integral of that weight. This weight is a Gaussian with mean −ir/2 and variance 1/(2Λ). Its moments are

⟨τ²⟩ = 1/(2Λ) − r²/4,
⟨τ⁴⟩ = 3/(4Λ²) − 3r²/(4Λ) + r⁴/16.

Inserting them gives

k/k_M = 1 + u [ (Λ/192)(1 − r²)² + 1/48 − r²/16 + 1/(16Λ) ].

This is the first correction as all frequencies go to zero together at fixed λ, ΔG and T. The coupling V has dropped out of the ratio.

For ΔG = 0,

k/k_M = 1 + u [ Λ/192 + 1/48 + 1/(16Λ) ].

Every term is positive, so at this order the classical formula underestimates the rate between equivalent sites. The first term contains λ⟨(ħω)²⟩/[192(kT)³], where ⟨(ħω)²⟩ = u(kT)². A small ratio ħω/kT is thus not a sufficient test by itself: the correction to the rate also requires Λu/192 to be small.

7. Beside the number 192: a check without moments

Take ΔG = 0 and look at the top of the peak, τ = 0. The unexpanded exponent there is

−Σ_j S_j [cosh(y_j/2) − 1]/sinh(y_j/2) = −Σ_j S_j tanh(y_j/4).

Since tanh(y/4) = y/4 − y³/192 + …, this equals −Λ/4 + Λu/192 + …. The first part is the classical activation factor with barrier λ/4. The second is the leading term of comment 6. To this order it acts as a reduction of the barrier by λu/192. The remaining terms, 1/48 and 1/(16Λ), come from the width and shape of the peak.

8. Beside "use the quantum width": why that repair overshoots

A tempting repair keeps the Gaussian but gives it the full quantum variance. This replaces 2λkT by 2λkT·v, with

v = Σ_j (λ_j/λ)(y_j/2) coth(y_j/2).

For ΔG = 0, the three terms of comment 4 contribute separately to (k/k_M − 1)/u:

width: Λ/48 − 1/24
skew: −Λ/48 + 1/8
quartic term: Λ/192 − 1/16 + 1/(16Λ)

The parts of width and skew proportional to Λ cancel. What survives in that order comes from the quartic term. The width alone gives Λ/48, four times the correct coefficient Λ/192.

The widened Gaussian has a second defect. Its forward and backward rates have the ratio exp[−ΔG/(v kT)]. Because z coth z > 1 for z > 0, v exceeds 1, and detailed balance fails for ΔG ≠ 0. The skew and quartic terms are needed to restore it at the order considered.

9. Beside "at high temperature": a memory oxide at 600 K

Consider an electron hopping between two traps in a model hafnium-oxide memory film at 600 K. The traps are assumed to be alike and no field is applied, so ΔG = 0. The assumed reorganisation energy is λ = 1.2 eV. It is assumed to be shared equally by two modes with quanta of 30 meV and 60 meV. V is assumed weak enough for the golden rule. The results below belong to this model.

The thermal energy is kT = 51.7 meV, which gives

Λ = 23.2, u = 0.842.

The upper quantum is larger than kT, so the stated condition ħω_j ≪ kT is not met by every mode. The two measures of "short time" from comment 3 are also far apart. The mean of (ωt)² on the real axis is u/(2Λ) = 0.0181, while at the imaginary time θ* the mean of (ω|t|)² is u/4 = 0.210.

The three parts of the correction are

uΛ/192 = 0.102
u/48 = 0.0175
u/(16Λ) = 0.00227

Their sum is 0.122. The first correction therefore raises the hopping rate by 12.2 % above the classical value. Read as a change of barrier, the leading part lowers λ/4 = 300 meV by 5.26 meV.

Integrating the unexpanded function of comment 5 over the peak, from τ = −2 to τ = 2, gives k/k_M = 1.126. The first-order result is 1.122. The two ratios agree within one per cent. The widened Gaussian of comment 8 gives 1.406, an excess over the classical rate more than three times that of the full integral.

10. Beside "for any ΔG": the correction changes sign

Let the second trap be deeper, with λ and the modes unchanged. The same formula and the same integral then give:

ΔG/λ | first order, k/k_M | full integral, k/k_M
0 | 1.122 | 1.126
−1/2 | 1.064 | 1.062
−1 | 0.9672 | 0.9687

At ΔG = −λ the classical barrier vanishes, and with it the term proportional to Λ. The bracket of comment 6 becomes −1/24 + 1/(16Λ), which is negative for Λ > 3/2. There the quantum width spreads the distribution and lowers its density at the resonant gap, so the classical formula overestimates the rate in this model.

11. Beside "the correction is small": small at which temperature?

At fixed λ and fixed frequencies, Λ varies as 1/T and u as 1/T². The leading term Λu/192 therefore varies as 1/T³, and halving the temperature multiplies it by 8.

For the model with like traps at 300 K, the first-order ratio is 1.89 and the full integral gives 2.23. The first correction has the right sign but falls short, and the unexpanded integral is the one to use within the stated premises.

In the other direction, the leading term drops to 1/20 at T = 760 K. This temperature follows from the 1/T³ law and the value at 600 K. For equivalent traps, the condition to write beside the classical rate is thus λ⟨(ħω)²⟩ ≪ 192(kT)³, together with u ≪ 48 and u ≪ 16Λ for the two smaller terms.